# Goldstone-Wilczek current and the half charge of a mass kink: verification in Python

```python
# Goldstone-Wilczek current and Jackiw-Rebbi half charge in 1+1 dimensions.
# H = v p sigma3 + M (cos(theta) sigma1 + sin(theta) sigma2), negative levels filled.
# Under test: density = -theta'/(2 pi), current = +(d theta/dt)/(2 pi), and for a
# real mass kink (-m to +m) with bias eps*sigma2: Q = arctan(m/eps)/pi -> +-1/2.
# Symbols: hv = hbar*v (eV angstrom), M = m = mass (eV), theta = chiral angle,
# eta = spectral asymmetry, Q = -eta/2 = charge in units of the particle charge.
# Energies are in eV, lengths in angstrom, times in hbar/eV.
import numpy as np
from scipy.linalg import eigh, eigvalsh
from scipy.constants import physical_constants

hv, M = 5.0, 0.5
xi = hv / M
L, N, NX = 400.0, 321, 644          # ring length, plane waves, real-space points
dx = L / NX
x = np.arange(NX) * dx
n_k = np.arange(N) - N // 2
k = 2 * np.pi * n_k / L
waves = np.exp(1j * np.outer(x, k)) / np.sqrt(L)
half = x < L / 2                    # contains the first wall, at L/4
centre = NX // 4
cut_error = (M / (hv * k[-1]))**2   # relative size of plane-wave cutoff errors


def hamiltonian(phi1, phi2):
    """Plane-wave matrix of hv*k*sigma3 + phi1(x)*sigma1 + phi2(x)*sigma2."""
    coeff = np.fft.fft(phi1 - 1j * phi2) / NX
    block = coeff[(n_k[:, None] - n_k[None, :]) % NX]
    return np.block([[np.diag(hv * k), block],
                     [block.conj().T, -np.diag(hv * k)]])


def solve(phi1, phi2):
    energy, vec = eigh(hamiltonian(phi1, phi2))
    return energy, waves @ vec[:N], waves @ vec[N:]


def vacuum_density(energy, up, down):
    weight = np.abs(up)**2 + np.abs(down)**2
    return -0.5 * weight @ np.sign(energy)


def form_factor(q):
    y = np.abs(hv * np.asarray(q, float) / (2 * M))
    safe = np.where(y < 1e-9, 1.0, y)
    return np.where(y < 1e-9, 1.0,
                    np.arcsinh(safe) / (safe * np.sqrt(1 + safe**2)))


print(f"hbar v = {hv:.1f} eV angstrom, mass M = m = {M:.2f} eV")
print(f"decay length hbar v/M = {xi:.1f} angstrom")
print(f"ring length = {L:.0f} angstrom, plane waves per component = {N}")
print(f"cutoff energy = {hv*k[-1]:.2f} eV, (M/cutoff)^2 = {cut_error:.5f}")

# --- Linear response from explicit band eigenvectors against the closed form
u = np.linspace(-10, 10, 8001)
s1 = np.array([[0, 1], [1, 0]], complex)
s2 = np.array([[0, -1j], [1j, 0]])
s3 = np.diag([1.0, -1.0]).astype(complex)
kc = M * np.sinh(u) / hv
dk = M * np.cosh(u) / hv * (u[1] - u[0])
for q in (0.02, 0.10, 0.20):
    ea, va = np.linalg.eigh(hv * (kc - q/2)[:, None, None] * s3 + M * s1)
    eb, vb = np.linalg.eigh(hv * (kc + q/2)[:, None, None] * s3 + M * s1)
    overlap = np.einsum('nia,nib->nab', va.conj(), vb)
    vertex = np.einsum('nib,ij,nja->nab', vb.conj(), M * s2, va)
    terms = (overlap[:, 0, 1] * vertex[:, 0, 1] / (ea[:, 0] - eb[:, 1])
             - overlap[:, 1, 0] * vertex[:, 1, 0] / (ea[:, 1] - eb[:, 0]))
    response = np.sum(terms * dk) / (2 * np.pi)
    numeric = response / (-1j * q / (2 * np.pi))
    assert abs(numeric - form_factor(q)) < 1e-5
    print(f"form factor at q = {q:.2f} 1/angstrom: band sum {numeric.real:.6f},"
          f" closed form {float(form_factor(q)):.6f}")

# --- Smooth chiral wall: theta rises by delta at L/4 and returns at 3L/4
delta, width = 2 * np.pi / 3, 20.0
theta = 0.5 * delta * (np.tanh((x - L/4) / width) - np.tanh((x - 3*L/4) / width))
rho = vacuum_density(*solve(M * np.cos(theta), M * np.sin(theta)))
charge_wall = np.sum(rho[half]) * dx
q_grid = 2 * np.pi * np.fft.fftfreq(NX, dx)
rho_linear = np.fft.ifft(-1j * q_grid / (2*np.pi) * form_factor(q_grid)
                         * np.fft.fft(theta)).real
lead = -delta / (4 * np.pi * width)
third = lead * (1 - xi**2 / (3 * width**2))
assert abs(charge_wall + delta / (2 * np.pi)) < 3e-3
assert np.max(np.abs(rho - rho_linear)) < 0.01 * abs(lead)
assert abs(rho[centre] - third) < abs(rho[centre] - lead)
bohr = physical_constants['Bohr radius'][0] * 1e10
print(f"chiral wall: angle step = {delta:.6f} rad, width = {width:.0f} angstrom")
print(f"largest hbar v theta'/2 in wall = {hv*delta/(4*width):.4f} eV")
print(f"wall charge: diagonalization {charge_wall:.5f},"
      f" current formula {-delta/(2*np.pi):.5f}")
print(f"centre density, leading current = {lead:.6f} 1/angstrom")
print(f"centre density, with gradient correction = {third:.6f} 1/angstrom")
print(f"centre density, full form factor = {rho_linear[centre]:.6f} 1/angstrom")
print(f"centre density, diagonalization = {rho[centre]:.6f} 1/angstrom"
      f" = {rho[centre]*bohr:.6f} 1/bohr")
print("largest deviation from form-factor density, relative to leading peak ="
      f" {np.max(np.abs(rho-rho_linear))/abs(lead):.5f}")

# --- Time ramp of a uniform angle: integrated current from the Schroedinger equation
ramp = 8 / M
times = np.linspace(-6 * ramp, 6 * ramp, 3001)
dt = times[1] - times[0]
u = np.linspace(-4.5, 4.5, 361)
pz = M * np.sinh(u)
dpz = M * np.cosh(u) * (u[1] - u[0])
dpz[[0, -1]] *= 0.5
E = np.sqrt(pz**2 + M**2)
_, start = np.linalg.eigh(pz[:, None, None] * s3 + M * s1)
a, b = start[:, 0, 0], start[:, 1, 0]
cosE, sinE = np.cos(E * dt), np.sin(E * dt) / E
pumped = 0.0
for t in times[:-1] + dt / 2:
    m_t = M * np.exp(1j * 0.5 * delta * (1 + np.tanh(t / ramp)))
    a, b = (cosE * a - 1j * sinE * (pz * a + np.conj(m_t) * b),
            cosE * b - 1j * sinE * (m_t * a - pz * b))
    pumped += dt * np.sum(dpz * (np.abs(a)**2 - np.abs(b)**2)) / (2 * np.pi)
assert abs(pumped - delta / (2 * np.pi)) < 3e-3
print(f"time ramp: hbar/ramp time = {1/ramp:.4f} eV")
print(f"charge passed: time evolution {pumped:.5f},"
      f" current formula {delta/(2*np.pi):.5f}")

# --- Uniform winding: energy-regulated asymmetry, then a level count on the ring
slope, tau = 0.05, 0.01
u = np.linspace(-11, 11, 20001)
E = M * np.cosh(u)
shift = hv * slope / 2
levels = np.array([E - shift, -E - shift])
eta_density = np.sum(np.sign(levels) * np.exp(-tau * np.abs(levels))
                     * E / hv) * (u[1] - u[0]) / (2 * np.pi)
assert abs(-eta_density / 2 + slope / (2 * np.pi)) < 1e-3 * slope
print(f"uniform slope {slope:.2f} rad/angstrom: regulated density"
      f" {-eta_density/2:.7f}, formula {-slope/(2*np.pi):.7f} 1/angstrom")
for turns in (3, 16):
    angle = 2 * np.pi * turns * x / L
    ev = eigvalsh(hamiltonian(M * np.cos(angle), M * np.sin(angle)))
    count = int(np.sum(ev < 0)) - N
    shift = hv * np.pi * turns / L
    extra = 0
    if shift > M:
        k_fermi = np.sqrt(shift**2 - M**2) / hv
        extra = 2 * int(np.floor(k_fermi * L / (2 * np.pi))) + 1
    assert count == -turns + extra
    print(f"{turns} turns: hbar v theta'/2 = {shift:.4f} eV, charge = {count},"
          f" -turns = {-turns}, extra filled levels = {extra}")


# --- Jackiw-Rebbi kink at L/4 with an antikink at 3L/4
def kink(wall_width):
    return M * (np.tanh((x - L/4) / wall_width)
                - np.tanh((x - 3*L/4) / wall_width) - 1)


energy, up, down = solve(kink(8.0), np.zeros(NX))
sigma2_half = np.sum(2 * np.imag(up.conj() * down)[half], axis=0) * dx
for z in (0.02, 0.10):
    trace = np.sum(sigma2_half / (energy**2 + z))
    formula = -M / (z * np.sqrt(M**2 + z))
    assert abs(trace / formula - 1) < 3e-3
    print(f"sigma2 resolvent trace at z = {z:.2f} eV^2:"
          f" {trace:.4f}, formula {formula:.4f} 1/eV^2")

for wall_width, eps in ((8.0, 0.2), (5.0, 0.2), (8.0, 0.05),
                        (8.0, 1e-4), (8.0, -1e-4)):
    energy, up, down = solve(kink(wall_width), np.full(NX, eps))
    charge = np.sum(vacuum_density(energy, up, down)[half]) * dx
    formula = np.arctan(M / eps) / np.pi
    assert abs(charge - formula) < 3e-3
    print(f"kink width {wall_width:.0f} angstrom, bias {eps:.4f} eV:"
          f" Q = {charge:.5f}, formula {formula:.5f}")
    if wall_width == 8.0 and eps == 0.2:
        weight = np.sum((np.abs(up)**2 + np.abs(down)**2)[half], axis=0) * dx
        bound = int(np.argmin(np.abs(energy + eps)))
        eta_bound = np.sign(energy[bound]) * weight[bound]
        eta_cont = np.sum(np.sign(energy) * weight) - eta_bound
        cont_formula = 2 / np.pi * np.arctan(eps / M)
        assert abs(energy[bound] + eps) < 1e-3 and abs(eta_bound + 1) < 1e-3
        assert abs(eta_cont - cont_formula) < 6e-3
        print(f"  bound level = {energy[bound]:.5f} eV,"
              f" its weight near the kink = {weight[bound]:.5f}")
        print(f"  eta: bound part {eta_bound:.5f}, continuum part {eta_cont:.5f},"
              f" continuum formula {cont_formula:.5f}")

print("verified")
```

It prints:

```
hbar v = 5.0 eV angstrom, mass M = m = 0.50 eV
decay length hbar v/M = 10.0 angstrom
ring length = 400 angstrom, plane waves per component = 321
cutoff energy = 12.57 eV, (M/cutoff)^2 = 0.00158
form factor at q = 0.02 1/angstrom: band sum 0.993386, closed form 0.993386
form factor at q = 0.10 1/angstrom: band sum 0.860818, closed form 0.860818
form factor at q = 0.20 1/angstrom: band sum 0.623225, closed form 0.623225
chiral wall: angle step = 2.094395 rad, width = 20 angstrom
largest hbar v theta'/2 in wall = 0.1309 eV
wall charge: diagonalization -0.33312, current formula -0.33333
centre density, leading current = -0.008333 1/angstrom
centre density, with gradient correction = -0.007639 1/angstrom
centre density, full form factor = -0.007803 1/angstrom
centre density, diagonalization = -0.007798 1/angstrom = -0.004127 1/bohr
largest deviation from form-factor density, relative to leading peak = 0.00060
time ramp: hbar/ramp time = 0.0625 eV
charge passed: time evolution 0.33273, current formula 0.33333
uniform slope 0.05 rad/angstrom: regulated density -0.0079572, formula -0.0079577 1/angstrom
3 turns: hbar v theta'/2 = 0.1178 eV, charge = -3, -turns = -3, extra filled levels = 0
16 turns: hbar v theta'/2 = 0.6283 eV, charge = -7, -turns = -16, extra filled levels = 9
sigma2 resolvent trace at z = 0.02 eV^2: -48.1124, formula -48.1125 1/eV^2
sigma2 resolvent trace at z = 0.10 eV^2: -8.4514, formula -8.4515 1/eV^2
kink width 8 angstrom, bias 0.2000 eV: Q = 0.37878, formula 0.37888
  bound level = -0.20000 eV, its weight near the kink = 1.00000
  eta: bound part -1.00000, continuum part 0.24244, continuum formula 0.24224
kink width 5 angstrom, bias 0.2000 eV: Q = 0.37878, formula 0.37888
kink width 8 angstrom, bias 0.0500 eV: Q = 0.46825, formula 0.46827
kink width 8 angstrom, bias 0.0001 eV: Q = 0.49994, formula 0.49994
kink width 8 angstrom, bias -0.0001 eV: Q = -0.49994, formula -0.49994
verified
```
